# In-plane Zeeman splitting of moving heavy holes in a quantum well: a numerical check

```python
"""
RESULT UNDER TEST
Heavy holes in a symmetric hard-wall well, moving with in-plane wave vector k
in an in-plane field B, split by 2|M|, with M linear in B and quadratic in k.
M has a Zeeman part (two heavy-light mixing routes) and an orbital part.

Symbols: g = (gamma1, gamma2, gamma3) Luttinger parameters; kappa isotropic
Zeeman parameter; d well width; J spin-3/2 matrices, order m = 3/2 ... -3/2.
Internal units: length d, energy hbar^2/(2 m0 d^2), field b = e B d^2/hbar,
so that mu_B B equals b. Hole energies are positive.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    minus = plus.T
    return [(plus + minus) / 2, (plus - minus) / 2j, np.diag(m).astype(complex)]


J = spin_matrices(1.5)


def sym(a, b):
    return (a @ b + b @ a) / 2


def luttinger(k, kz_squared, g, kappa, b):
    """Luttinger plus Zeeman Hamiltonian from operator matrices k = [kx, ky, kz]."""
    squares = [k[0] @ k[0], k[1] @ k[1], kz_squared]
    one = np.eye(len(kz_squared))
    h = np.kron(np.eye(4), (g[0] + 2.5 * g[1]) * sum(squares)).astype(complex)
    for i in range(3):
        j = (i + 1) % 3
        h -= 2 * g[1] * np.kron(J[i] @ J[i], squares[i])
        h -= 4 * g[2] * np.kron(sym(J[i], J[j]), sym(k[i], k[j]))
        h += 2 * kappa * b[i] * np.kron(J[i], one)
    return h


def make_well(n_basis, box=1.0, barrier=0.0):
    """Sine basis in a box; the well is |z| < 1/2; matrix elements by quadrature."""
    edges = [-0.5, 0.5] if box == 1.0 else [-box / 2, -0.5, 0.5, box / 2]
    x, w = np.polynomial.legendre.leggauss(160)
    z = np.concatenate([(q + p) / 2 + (q - p) / 2 * x
                        for p, q in zip(edges[:-1], edges[1:])])
    weight = np.concatenate([(q - p) / 2 * w for p, q in zip(edges[:-1], edges[1:])])
    wave = np.arange(1, n_basis + 1)[:, None] * np.pi / box
    f = np.sqrt(2 / box) * np.sin(wave * (z + box / 2))
    df = np.sqrt(2 / box) * wave * np.cos(wave * (z + box / 2))
    kz = -1j * (f * weight) @ df.T
    return {"z": (f * weight * z) @ f.T,
            "kz": (kz + kz.conj().T) / 2,
            "kz2": np.diag(wave[:, 0] ** 2),
            "v": (f * weight * barrier * (np.abs(z) > 0.5)) @ f.T}


def lowest_pair(well, k, b, g, kappa, orbital=True, strain=0.0, slope=0.0):
    """Lowest two energies of the full Hamiltonian; slope is a tilt of the well."""
    one = np.eye(len(well["z"]))
    zz = well["z"] * (1.0 if orbital else 0.0)
    ops = [k[0] * one + b[1] * zz, k[1] * one - b[0] * zz, well["kz"]]
    h = luttinger(ops, well["kz2"], g, kappa, (b[0], b[1], 0.0))
    h += np.kron(np.eye(4), well["v"] + slope * well["z"])
    h += strain * np.kron(np.diag([0, 1, 1, 0]), one)
    return eigh(h, eigvals_only=True, subset_by_index=[0, 1])


def splitting(*args, **kwargs):
    e = lowest_pair(*args, **kwargs)
    return e[1] - e[0]


def light_gap(n, g, strain=0.0):
    return np.pi**2 * ((g[0] + 2 * g[1]) * n**2 - (g[0] - 2 * g[1])) + strain


def derived_elements(k, b, g, kappa, strain=0.0):
    """Derived M: Zeeman with R mixing, Zeeman with S mixing, orbital part."""
    km, bm = k[0] - 1j * k[1], b[0] - 1j * b[1]
    kp, bp = np.conj(km), np.conj(bm)
    mean, warp = (g[1] + g[2]) / 2, (g[1] - g[2]) / 2
    n = np.arange(2, 200, 2).astype(float)
    p2 = 16 * n**2 / (n**2 - 1) ** 2
    gap = light_gap(n, g, strain)
    s_sum = np.sum(p2 / gap**2)
    t_sum = np.sum(2 * p2 / (np.pi**2 * (n**2 - 1) * gap))
    via_r = 6 * kappa / light_gap(1, g, strain) * (mean * km**2 + warp * kp**2) * bm
    via_s = -24 * kappa * g[2] ** 2 * s_sum * km**2 * bm
    orbital = -24 * g[2] * t_sum * km * (mean * km * bm - warp * kp * bp)
    return via_r, via_s, orbital


def vec(size, degrees):
    a = np.radians(degrees)
    return np.array([size * np.cos(a), size * np.sin(a)])


# Sign of kappa: an eliminated s-type band gives 6 k_i k_j on the p-type states,
# which must equal the Luttinger form with gamma = (2, 1, 1) and kappa = +1.
levels = 12
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
k_landau = [(lower + lower.T) / np.sqrt(2), 1j * (lower - lower.T) / np.sqrt(2),
            0.7 * np.eye(levels)]
half = spin_matrices(0.5)
orb_l = [np.zeros((3, 3), complex) for _ in range(3)]
for c in range(3):
    i, j = (c + 1) % 3, (c + 2) % 3
    orb_l[c][i, j], orb_l[c][j, i] = -1j, 1j
total = [np.kron(orb_l[c], np.eye(2)) + np.kron(np.eye(3), half[c]) for c in range(3)]
state = np.kron(np.array([-1, -1j, 0]) / np.sqrt(2), np.array([1, 0]))
columns = [state]
for _ in range(3):
    state = (total[0] - 1j * total[1]) @ state
    state = state / np.linalg.norm(state)
    columns.append(state)
project = np.kron(np.array(columns).T, np.eye(levels))
h_six = np.zeros((6 * levels, 6 * levels), complex)
for i in range(3):
    for j in range(3):
        unit = np.zeros((3, 3))
        unit[i, j] = 1
        h_six += 6 * np.kron(np.kron(unit, np.eye(2)), k_landau[i] @ k_landau[j])
h_projected = project.conj().T @ h_six @ project
keep = np.tile(np.arange(levels) < levels - 3, 4)
pick = np.ix_(keep, keep)
h_right = luttinger(k_landau, 0.49 * np.eye(levels), (2, 1, 1), 1.0, (0, 0, 1.0))
h_wrong = luttinger(k_landau, 0.49 * np.eye(levels), (2, 1, 1), -1.0, (0, 0, 1.0))
assert np.allclose(h_projected[pick], h_right[pick], atol=1e-10)
assert not np.allclose(h_projected[pick], h_wrong[pick], atol=1e-2)

# Model parameters (round numbers).
g = (13.0, 4.0, 6.0)
kappa = 3.5
well = make_well(20)

# Full diagonalization against the derived elements, each part and the sum.
k_small, b_small = 0.03, 0.005
worst = 0.0
for strain in (0.0, 100.0):
    for ak, ab in ((0, 0), (45, 0), (20, 75), (110, 35)):
        k, b = vec(k_small, ak), vec(b_small, ab)
        r, s, o = derived_elements(k, b, g, kappa, strain)
        scale = 2 * abs(r)
        pairs = (
            (splitting(well, k, b, g, kappa, False, strain), 2 * abs(r + s)),
            (splitting(well, k, b, g, 0.0, True, strain), 2 * abs(o)),
            (splitting(well, k, b, g, kappa, True, strain), 2 * abs(r + s + o)))
        for numeric, formula in pairs:
            worst = max(worst, abs(numeric - formula) / scale)
assert worst < 2e-3, worst

# Powers of B and k, from diagonalization alone.
k, b = vec(k_small, 45), vec(b_small, 0)
base = splitting(well, k, b, g, kappa)
ratio_b = splitting(well, k, 2 * b, g, kappa) / base
ratio_k = splitting(well, 2 * k, b, g, kappa) / base
assert abs(ratio_b - 2) < 0.01 and abs(ratio_k - 4) < 0.04

# At k = 0 the Zeeman term alone splits the pair only in third order.
rest = vec(0.0, 0)
cubic = [splitting(well, rest, vec(x, 0), g, kappa, False) for x in (0.25, 0.5)]
ratio_rest = cubic[1] / cubic[0]
assert abs(ratio_rest - 8) < 0.08
assert abs(cubic[1] / (12 * (kappa * 0.5) ** 3 / light_gap(1, g) ** 2) - 1) < 0.01

# Equal gamma2 and gamma3: to leading order, at small k and weak field,
# the splitting does not depend on direction.
axial = [splitting(well, vec(k_small, p), vec(b_small, q), (13, 5, 5), kappa)
         for p, q in ((0, 0), (45, 0), (30, 80))]
assert np.ptp(axial) / np.mean(axial) < 2e-3

# Worked example.
d_nm, field_t, k_nm = 10.0, 1.0, 0.05
mev = const.e * 1e-3
unit_mev = const.hbar**2 / (2 * const.m_e * (d_nm * 1e-9) ** 2) / mev
b_size = const.e * field_t * (d_nm * 1e-9) ** 2 / const.hbar
mu_b = const.physical_constants["Bohr magneton"][0]
zeeman_uev = mu_b * field_t / mev * 1e3
assert abs(unit_mev * b_size * 1e3 / zeeman_uev - 1) < 1e-6
uev = unit_mev * 1e3
b = vec(b_size, 0)

print(f"gamma1, gamma2, gamma3, kappa: {g[0]:g}, {g[1]:g}, {g[2]:g}, {kappa:g}")
print(f"well width {d_nm:g} nm, field {field_t:g} T along [100], k {k_nm:g} 1/nm")
print(f"hbar^2/(2 m0 d^2): {unit_mev:.4f} meV;  mu_B B: {zeeman_uev:.2f} ueV")
print(f"k d: {k_nm*d_nm:.2f};  e B d^2/hbar: {b_size:.4f}")
print(f"gap LH1-HH1: {light_gap(1, g)*unit_mev:.2f} meV")
print(f"gap LH2-HH1: {light_gap(2, g)*unit_mev:.2f} meV")
r, s, o = derived_elements((1, 0), (1, 0), (13, 5, 5), kappa)
print(f"axial check gamma=(13,5,5), M/(mu_B B k^2 d^2): R {r.real:.4f}, "
      f"S {s.real:.4f}, orbital {o.real:.4f}")
mean = (g[1] + g[2]) / 2
warp = (g[1] - g[2]) / 2
n = np.arange(2, 200, 2).astype(float)
p2 = 16 * n**2 / (n**2 - 1) ** 2
c_r = 6 * kappa * mean / light_gap(1, g)
c_s = -24 * kappa * g[2] ** 2 * np.sum(p2 / light_gap(n, g) ** 2)
t_sum = np.sum(2 * p2 / (np.pi**2 * (n**2 - 1) * light_gap(n, g)))
c_o = -24 * g[2] * mean * t_sum
print("coefficients of M/mu_B in nm^2:")
print(f"  B- k-^2, Zeeman with R mixing: {c_r*d_nm**2:.2f}")
print(f"  B- k-^2, Zeeman with S mixing: {c_s*d_nm**2:.2f}")
print(f"  B- k-^2, orbital: {c_o*d_nm**2:.2f}")
print(f"  B- k-^2, total: {(c_r+c_s+c_o)*d_nm**2:.2f}")
print(f"  B- k+^2, Zeeman: {c_r*warp/mean*d_nm**2:.2f}")
print(f"  B+ k+ k-, orbital: {24*g[2]*warp*t_sum*d_nm**2:.2f}")

for name, angle in (("[110]", 45), ("[100]", 0)):
    k = vec(k_nm * d_nm, angle)
    r, s, o = derived_elements(k, b, g, kappa)
    full = splitting(well, k, b, g, kappa)
    z_full = splitting(well, k, b, g, kappa, False)
    print(f"k along {name}:")
    print(f"  Zeeman part alone, formula: {2*abs(r+s)*uev:.3f} ueV; "
          f"diagonalized: {z_full*uev:.3f} ueV")
    print(f"  orbital part alone, formula: {2*abs(o)*uev:.3f} ueV")
    print(f"  both, formula: {2*abs(r+s+o)*uev:.3f} ueV; "
          f"diagonalized: {full*uev:.3f} ueV")
    print(f"  effective g, formula: {2*abs(r+s+o)/b_size:.4f}; "
          f"diagonalized: {full/b_size:.4f}")
    if angle == 45:
        k_main, formula_main, full_main = k, 2 * abs(r + s + o), full
        assert abs(full / formula_main - 1) < 0.15
        assert abs(z_full / (2 * abs(r + s)) - 1) < 0.15

# Sizes of what the model leaves out, for k along [110].
print("sizes of neglected effects, k along [110]:")
at_rest = splitting(well, rest, b, g, kappa)
print(f"  splitting at k = 0 (order B^3): {at_rest*uev:.4f} ueV")
barrier_mev = 150.0
soft = make_well(50, 3.0, barrier_mev / unit_mev)
soft_split = splitting(soft, k_main, b, g, kappa)
print(f"  barrier {barrier_mev:g} meV instead of hard walls: {soft_split*uev:.3f} ueV")
strain_mev = 50.0
strained = splitting(well, k_main, b, g, kappa, True, strain_mev / unit_mev)
print(f"  strain shift {strain_mev:g} meV of light holes: {strained*uev:.3f} ueV")
gate_mv_cm = 0.001
slope = gate_mv_cm * 1e8 * d_nm * 1e-9 / 1e-3 / unit_mev
tilted = splitting(well, k_main, vec(0, 0), g, kappa, True, 0.0, slope)
print(f"  zero-field splitting, gate field {gate_mv_cm:g} MV/cm: {tilted*uev:.3f} ueV")
q = 0.05
jx_cubed = J[0] @ J[0] @ J[0]
print(f"  g from cubic Zeeman term, q = {q:g}: {2*abs(2*q*jx_cubed[0, 3]):.3f}")
split_off_mev = 300.0
print(f"  gap LH1-HH1 over split-off energy {split_off_mev:g} meV: "
      f"{light_gap(1, g)*unit_mev/split_off_mev:.2f}")
kinetic = (lowest_pair(well, k_main, vec(0, 0), g, kappa)[0]
           - lowest_pair(well, rest, vec(0, 0), g, kappa)[0]) * unit_mev
print(f"  in-plane kinetic energy: {kinetic:.3f} meV = {kinetic*mev/const.k:.2f} K")
print(f"  splitting as temperature: {full_main*unit_mev*mev/const.k*1e3:.1f} mK")
print(f"  density filling a circle of this k: {k_nm**2/(2*np.pi)*1e14:.2e} 1/cm2")
print(f"tests: worst deviation {worst:.1e}; doubling B gives {ratio_b:.4f}, "
      f"k gives {ratio_k:.4f}")
print(f"tests: doubling B at k = 0, Zeeman alone, gives {ratio_rest:.3f}")
print("PASS")
```

Running it gives:

```
gamma1, gamma2, gamma3, kappa: 13, 4, 6, 3.5
well width 10 nm, field 1 T along [100], k 0.05 1/nm
hbar^2/(2 m0 d^2): 0.3810 meV;  mu_B B: 57.88 ueV
k d: 0.50;  e B d^2/hbar: 0.1519
gap LH1-HH1: 60.16 meV
gap LH2-HH1: 297.06 meV
axial check gamma=(13,5,5), M/(mu_B B k^2 d^2): R 0.5319, S -0.0196, orbital -0.3309
coefficients of M/mu_B in nm^2:
  B- k-^2, Zeeman with R mixing: 66.49
  B- k-^2, Zeeman with S mixing: -3.57
  B- k-^2, orbital: -44.73
  B- k-^2, total: 18.19
  B- k+^2, Zeeman: -13.30
  B+ k+ k-, orbital: -8.95
k along [110]:
  Zeeman part alone, formula: 22.059 ueV; diagonalized: 22.807 ueV
  orbital part alone, formula: 13.201 ueV
  both, formula: 9.474 ueV; diagonalized: 9.784 ueV
  effective g, formula: 0.1637; diagonalized: 0.1690
k along [100]:
  Zeeman part alone, formula: 14.361 ueV; diagonalized: 15.079 ueV
  orbital part alone, formula: 15.534 ueV
  both, formula: 1.173 ueV; diagonalized: 0.537 ueV
  effective g, formula: 0.0203; diagonalized: 0.0093
sizes of neglected effects, k along [110]:
  splitting at k = 0 (order B^3): 0.0048 ueV
  barrier 150 meV instead of hard walls: 10.151 ueV
  strain shift 50 meV of light holes: 2.765 ueV
  zero-field splitting, gate field 0.001 MV/cm: 1.409 ueV
  g from cubic Zeeman term, q = 0.05: 0.150
  gap LH1-HH1 over split-off energy 300 meV: 0.20
  in-plane kinetic energy: 1.206 meV = 13.99 K
  splitting as temperature: 113.5 mK
  density filling a circle of this k: 3.98e+10 1/cm2
tests: worst deviation 6.9e-04; doubling B gives 2.0003, k gives 4.0010
tests: doubling B at k = 0, Zeeman alone, gives 7.996
PASS
```
